# Reading velocity, temperature and dielectric constant from the screening of a graphene sheet

A graphene channel lies on SiO₂, with vacuum above it. Three unknowns describe its electrostatics: the band velocity $v$, the electron temperature $T$ and the effective dielectric constant $\kappa$. A reading of the net density, two readings of its derivative with respect to the chemical potential and one screening reading determine all three.

## The data

The readings below were made for this exercise and rounded as data are. The net density $n$ counts electrons minus holes per area, $\mu$ is the chemical potential measured from the Dirac point, and $D=dn/d\mu$ at fixed temperature. The quantum capacitance per area is $e^2D$, with $e>0$, and the compressibility is $D/n^2$.

| Reading | Value | Relative standard uncertainty |
|---|---|---|
| Net density $n$ | 10¹² cm⁻² | 2 % |
| $D_0$, at neutrality | 5.3 × 10¹² eV⁻¹ cm⁻² | 2 % |
| $D_n$, at density $n$ | 1.58 × 10¹³ eV⁻¹ cm⁻² | 1 % |
| Screening ratio $S$, at density $n$ | 0.052 | 2 % |

$S$ is the amplitude of the total potential in the sheet divided by the amplitude that a weak, static, sinusoidal ripple would have there without the carriers' response. The ripple has period $\Lambda=$ 200 nm, taken as free of error. The four errors are taken as independent.

The premises of the model are:

- The bands are $E=\pm\hbar v k$, with degeneracy $g=4$ from two spins and two valleys.
- The carriers are in equilibrium, without disorder broadening or interaction corrections to $D$.
- $v$ and $T$ are the same in all readings.
- The ripple is slow enough for the density to follow the local potential (Thomas-Fermi response).
- The oxide and the vacuum each fill a half-space.

## Step 1: compressibility at any temperature

The density of states per area is $\nu(E)=g|E|/(2\pi\hbar^2v^2)$. With the Fermi function $f$, the net density is

$$n=\int_0^\infty \nu f\,dE-\int_{-\infty}^0\nu(1-f)\,dE .$$

Since $\partial f/\partial\mu=-\partial f/\partial E$, differentiation followed by integration by parts gives

$$D=\frac{g}{2\pi\hbar^2v^2}\left[\int_0^\infty f\,dE+\int_{-\infty}^0(1-f)\,dE\right].$$

Let $x=\mu/k_BT$. The two integrals are $k_BT\ln(1+e^x)$ and $k_BT\ln(1+e^{-x})$. Because $(1+e^x)(1+e^{-x})=4\cosh^2(x/2)$,

$$D=\frac{g\,k_BT}{\pi\hbar^2v^2}\,L(x),\qquad L(x)=\ln\!\left[2\cosh\frac{x}{2}\right].$$

The density vanishes at $x=0$, so integrating $D$ over $\mu$ gives

$$n=\frac{gK^2}{2\pi}\,G(x),\qquad K=\frac{k_BT}{\hbar v},\qquad G(x)=2\int_0^xL(y)\,dy .$$

## Step 2: from compressibility to screening

Let the ripple have wavevector $q=2\pi/\Lambda$, and let $U$ be the total potential energy of an electron. The local density changes by $\delta n=-DU$.

A sheet charge $\sigma$ at wavevector $q$ produces a potential that decays as $e^{-q|z|}$ on both sides. The jump of the displacement field at the sheet fixes its amplitude:

$$\phi=\frac{\sigma}{2\varepsilon_0\kappa q},\qquad \kappa=\frac{\kappa_{\rm ox}+1}{2}.$$

Here $\kappa_{\rm ox}$ is the static dielectric constant of the oxide. With $\sigma=-e\,\delta n$, the induced potential energy is $-e\phi=e^2\delta n/(2\varepsilon_0\kappa q)$. Adding it to the imposed energy $U_{\rm ext}$ gives

$$U=U_{\rm ext}-\frac{e^2D}{2\varepsilon_0\kappa q}U,$$

and therefore

$$S=\frac{U}{U_{\rm ext}}=\frac{1}{1+q_{\rm TF}/q},\qquad q_{\rm TF}=\frac{e^2D}{2\varepsilon_0\kappa}.$$

Define the coupling constant $\alpha=e^2/(4\pi\varepsilon_0\kappa\hbar v)$. Inserting $D$ from Step 1 yields

$$q_{\rm TF}=2g\alpha\,\frac{k_BT}{\hbar v}\,\ln\!\left[2\cosh\frac{\mu}{2k_BT}\right].$$

This has two limits:

- At neutrality, $L=\ln2$ and $q_{\rm TF}=2\ln2\,g\alpha k_BT/(\hbar v)$.
- For $\mu\gg k_BT$, $L\to x/2$ and $q_{\rm TF}\to g\alpha k_F$, where $k_F=\sqrt{4\pi n/g}$. The ratio $q_{\rm TF}/k_F$ is then independent of density.

## Step 3: invert the readings

**Reduced chemical potential.** The ratio $r=D_n/D_0$ contains neither $v$ nor the prefactor $T$:

$$r=\frac{L(x)}{\ln2}\quad\Rightarrow\quad x=2\,\mathrm{arcosh}\!\left(2^{\,r-1}\right).$$

The positive root applies because the sheet holds net electrons. The data give $r=$ 2.98, hence $x=$ 4.10, $L=$ 2.07 and $G=$ 10.0.

**Temperature.** The density relation gives $K^2=2\pi n/(gG)$. The neutrality reading is $D_0=g\ln2\,K^2/(\pi k_BT)$. Eliminating $K$ gives

$$k_BT=\frac{2\ln2\;n}{D_0\,G(x)} .$$

The thermal energy is 26.1 meV, which corresponds to $T=$ 303 K. The chemical potential is $xk_BT=$ 107 meV.

**Velocity.** From the definition of $K$,

$$v=\frac{k_BT}{\hbar K}=\frac{k_BT}{\hbar}\sqrt{\frac{gG}{2\pi n}} .$$

With $K=$ 0.0396 nm⁻¹, the result is $v=$ 1.00 × 10⁶ m/s.

**Dielectric constant.** The screening ratio gives

$$q_{\rm TF}=q\left(\frac1S-1\right),\qquad \kappa=\frac{e^2D_n}{2\varepsilon_0q_{\rm TF}} .$$

The screening wavevector is 0.573 nm⁻¹, so $\kappa=$ 2.50. The oxide constant follows as $\kappa_{\rm ox}=2\kappa-1=$ 3.99, and the coupling constant is $\alpha=$ 0.875.

## Step 4: carry the errors through

Write $\delta_a$ for the relative error of reading $a$. To first order, the error of $x$ follows from $L'(x)=\tfrac12\tanh(x/2)$:

$$\delta x=\frac{2L}{\tanh(x/2)}\left(\delta_{D_n}-\delta_{D_0}\right).$$

Since $G'(x)=2L$, the relative error of $G$ is

$$\frac{\delta G}{G}=s\left(\delta_{D_n}-\delta_{D_0}\right),\qquad s=\frac{4L^2}{G\tanh(x/2)} .$$

Here $s=$ 1.76. Taking logarithms of the inversion formulas gives

$$\frac{\delta T}{T}=\delta_n+(s-1)\,\delta_{D_0}-s\,\delta_{D_n},$$

$$\frac{\delta v}{v}=\tfrac12\delta_n+\left(\tfrac s2-1\right)\delta_{D_0}-\tfrac s2\,\delta_{D_n},$$

$$\frac{\delta\kappa}{\kappa}=\delta_{D_n}+\frac{\delta_S}{1-S} .$$

The coupling constant varies as $1/(\kappa v)$. Its error is the signed sum of the last two lines, with the opposite sign:

$$\frac{\delta\alpha}{\alpha}=-\tfrac12\delta_n+\left(1-\tfrac s2\right)\left(\delta_{D_0}-\delta_{D_n}\right)-\frac{\delta_S}{1-S} .$$

The coefficients for the present data are:

| Result | $\delta_n$ | $\delta_{D_0}$ | $\delta_{D_n}$ | $\delta_S$ |
|---|---|---|---|---|
| $T$ | 1 | 0.763 | −1.76 | 0 |
| $v$ | 1/2 | −0.119 | −0.881 | 0 |
| $\kappa$ | 0 | 0 | 1 | 1.05 |
| $\alpha$ | −1/2 | 0.119 | −0.119 | −1.05 |

Because the four reading errors are independent, each coefficient is multiplied by its standard uncertainty and the products in a row are added in quadrature:

| Result | Value | Standard uncertainty |
|---|---|---|
| $T$ | 303 K | 9.31 K |
| $v$ | 1.00 × 10⁶ m/s | 1.36 × 10⁴ m/s |
| $\kappa$ | 2.50 | 0.0583 |
| $\kappa_{\rm ox}$ | 3.99 | 0.117 |
| $\alpha$ | 0.875 | 0.0206 |

Three consequences follow.

**The errors of $v$ and $\kappa$ are correlated.** Both results use $D_n$, with opposite signs. Adding their relative uncertainties in quadrature would give 2.70 % for $\alpha$, whereas the signed sum gives 2.35 %.

**A wrong device area cancels in $\alpha$.** Suppose both values of $D$ carry a common scale factor while $n$ and $S$ do not. Then $r$ and $x$ are unchanged, $v$ and $T$ scale inversely with the factor, and $\kappa$ scales in proportion to it. The product $\kappa v$, and with it $\alpha$, stays the same.

**The neutrality reading loses its influence on $v$ in the degenerate limit.** For large $x$, $L\to x/2$, $G\to x^2/2$ and $\tanh(x/2)\to1$, so $s\to2$. The coefficient of $\delta_{D_0}$ in $\delta v/v$ then tends to zero.

## What the zero-temperature formula would have given

In the degenerate limit $D_n=gk_F/(2\pi\hbar v)$. Solving this for the velocity gives an estimate

$$v_{\rm deg}=\frac{gk_F}{2\pi\hbar D_n} .$$

From the density relation, $k_F=K\sqrt{2G}$, and therefore

$$\frac{v_{\rm deg}}{v}=\frac{1}{L}\sqrt{\frac G2} .$$

For these data the estimate is too high by 8.30 %, which is 6.1 times the standard uncertainty of $v$. The same factor enters the coupling constant: reading $\alpha$ from $q_{\rm TF}=g\alpha k_F$ would make it too low by 7.66 %. The thermal formula is therefore needed at the stated accuracy.

## Using the parameters: screening after cooling

Let the sheet be cooled to 77 K with $n$, $v$ and $\kappa$ unchanged. The density relation now fixes $G=2\pi n/(gK^2)$ with the new $K$. To find $x$, use $L(y)=y/2+\ln(1+e^{-y})$ and $\int_0^\infty\ln(1+e^{-y})\,dy=\pi^2/12$:

$$G(x)=\frac{x^2}{2}+\frac{\pi^2}{6}-2\int_x^\infty\ln(1+e^{-y})\,dy .$$

The last term is smaller in size than $2e^{-x}$, because $\ln(1+z)<z$ for $z>0$. Dropping it gives

$$x\simeq\sqrt{2G-\frac{\pi^2}{3}} .$$

The result is $x=$ 17.5 and $q_{\rm TF}=$ 0.617 nm⁻¹, compared with 0.573 nm⁻¹ before cooling. At this fixed density, cooling strengthens the screening by 7.73 % and brings $q_{\rm TF}$ to 99.5 % of its degenerate value $g\alpha k_F$.